# Step reduction with a pad that gives: correcting the rigid-pad law

A TEOS oxide film covers aluminium lines, and its surface carries a step. Raised ("up") oxide occupies the area fraction $\rho$, and the recessed ("down") oxide occupies $1-\rho$. The step height is $h$, initially $h_0$. The oxide thickness over the lines is $z$, initially $z_0$.

The premises are:

- The mean pressure over the pattern is held at $P$.
- The local removal rate is proportional to the local pressure $p$ (Preston's law at fixed speed). It is $Kp/P$, where $K$ is the blanket rate.
- The step has vertical walls, so $\rho$ stays constant.
- Oxide remains over the lines throughout.

## Where rigidity enters

The load balance is

$$\rho\,p_u+(1-\rho)\,p_d=P .$$

A rigid pad stays flat and cannot reach the down areas while $h>0$. This is the assumption under examination: it sets $p_d=0$ until the step has gone. Then $p_u=P/\rho$, the up areas lose oxide at the rate $K/\rho$, and the down areas lose none:

$$h=h_0-\frac{Kt}{\rho},\qquad z=z_0-\frac{Kt}{\rho}\qquad (t\le t_0),\qquad t_0=\frac{\rho h_0}{K}.$$

From $t_0$ on, the surface is flat and recedes at the rate $K$, so

$$z=z_0-h_0-K(t-t_0)=z_0-(1-\rho)h_0-Kt\qquad (t\ge t_0).$$

## Letting the pad compress

Replace the rigid pad by independent springs with stiffness $k$ per unit area. Where the pad touches both levels, it is compressed by $h$ more on the up areas, so $p_u-p_d=kh$. With the load balance,

$$p_u=P+(1-\rho)kh,\qquad p_d=P-\rho kh .$$

The down pressure is positive when $h$ is below the contact height

$$h_c=\frac{P}{\rho k}.$$

For $h>h_c$ the pad does not touch the down areas, and the rigid-pad law holds unchanged. If $h_0>h_c$, this linear stage ends at $t_c=\rho(h_0-h_c)/K$. Afterwards

$$\frac{dh}{dt}=-\frac{K}{P}(p_u-p_d)=-\frac{h}{\tau},\qquad \tau=\frac{P}{kK}=\frac{\rho h_c}{K},$$

$$h=h_c\,e^{-(t-t_c)/\tau}\qquad (t\ge t_c).$$

The linear fall therefore ends in an exponential tail. In the limit $k\to\infty$, both $h_c$ and $\tau$ vanish and the rigid result returns.

## The thickness correction

The load balance fixes the mean removal at $Kt$. The up areas lose $h_0-h$ more than the down areas. These two statements give, at every stage,

$$z=z_0-Kt-(1-\rho)(h_0-h).$$

At equal time, a step larger by $\delta h$ thus means a film over the lines that is thicker by $(1-\rho)\,\delta h$.

To find the largest $\delta h$, set $s=(t-t_c)/\tau$. Since $t_0-t_c=\rho h_c/K=\tau$, the rigid step vanishes at $s=1$. Between $s=0$ and $s=1$,

$$\delta h=h_c\,(e^{-s}-1+s),$$

which grows with $s$. Beyond $s=1$, $\delta h=h_c e^{-s}$, which falls. The maximum is therefore at $t_0$:

$$\boxed{\;\delta h(t_0)=\frac{h_c}{e}=\frac{P}{e\rho k},\qquad \delta z(t_0)=\frac{(1-\rho)P}{e\rho k}\;}$$

Both corrections are of first order in the pad compliance $1/k$.

## Size for the aluminium-line pattern

The pattern has $\rho=$ 0.5 and $h_0=$ 800 nm. The model uses these assumed parameters: $P=$ 30 kPa, $k=$ 0.3 kPa/nm, $K=$ 4 nm/s and $z_0=$ 2000 nm. The results below belong to this model.

The contact height is $h_c=$ 200 nm, and the tail has $\tau=$ 25 s.

| Time (s) | Rigid $h$ (nm) | Compliant $h$ (nm) | Rigid $z$ (nm) | Compliant $z$ (nm) |
|---|---|---|---|---|
| $t_c=$ 75 | 200 | 200 | 1400 | 1400 |
| $t_0=$ 100 | 0 | 73.6 | 1200 | 1237 |
| $t_0+\tau=$ 125 | 0 | 27.1 | 1100 | 1114 |

At $t_0$ the remaining step is 9.20 percent of the initial one, and the film over the lines is 36.8 nm thicker than the rigid-pad law predicts.

## Polishing to a target step

Suppose polishing stops at a chosen step $h_f\le h_c$ instead of at a chosen time. The compliant pad needs $t_c+\tau\ln(h_c/h_f)$, while the rigid pad needs $\rho(h_0-h_f)/K$. The difference is

$$\Delta t=\tau\left[\ln\frac{h_c}{h_f}-1+\frac{h_f}{h_c}\right].$$

For $h_f=$ 20 nm, this is 35.1 s. At equal step, the thickness relation leaves $-K\Delta t$ as the difference in $z$, so the film ends up 140 nm thinner than with a rigid pad. The correction has opposite signs for the two stopping rules: the film is thicker at equal time and thinner at equal step.